# Reflectance anisotropy from slab polarizabilities and the leak of bulk critical points: a numerical check

```python
# Reflectance anisotropy at normal incidence, fields ~ exp(-i w t), k = w/c:
#   dr/r = -2ik Delta/chi,  dR/R = 4k Im[Delta/chi],  chi = eps_bulk - 1,
#   Delta = 4 pi (alpha_xx - alpha_yy) of half a symmetric slab (a length).
# Near a bulk critical point M_j: Delta_sing = ell_j * deps_sing, and the leading
# singularity of Delta/chi is Y * (1/chi) with Y = Delta - ell_j * chi.
# Model: simple cubic (spacing a), flat valence level, conduction band
# E0 - 2t sum cos, dipole d, S = 8 pi e^2 d^2/a^3, broadening eta; the surface
# level seen by x light is shifted by delta. s_l = 4 pi P_l/E_l per layer sheet.
import numpy as np
from scipy import constants as C
from scipy.linalg import eigh_tridiagonal, eigvalsh_tridiagonal
from scipy.special import j0
from scipy.integrate import simpson

hbarc = C.hbar*C.c/C.e*1e10
e2 = C.e/(4*np.pi*C.epsilon_0)*1e10
bohr = C.physical_constants['Bohr radius'][0]*1e10
a, d, E0, t, delta, eta = 3.0, 1.0, 5.0, 0.4, -1.2, 0.05
S = 8*np.pi*e2*d**2/a**3

def G2D(z):  # <1/(z-eps)> on the square lattice through the AGM
    p = np.ones_like(z); q = np.sqrt(1-16*t*t/z**2)
    for _ in range(16):
        p, q = (p+q)/2, np.sqrt(p*q)
    return 1/(z*p)
def resp(en, w, et):
    z = (np.atleast_1d(w)+1j*et)[None, :]; e = en[:, None]
    return -G2D(z-E0-e)+G2D(z+E0+e)
def chi_bulk(w, et):
    n = int(30*t/et); kz = (np.arange(n)+0.5)*np.pi/n
    return S*resp(-2*t*np.cos(kz), w, et).mean(0)
def chain(N, top, bottom):
    dg = np.zeros(N); dg[0] += top; dg[-1] += bottom
    return dg, -t*np.ones(N-1)
def levels(N, dl):
    if dl == 0:
        return -2*t*np.cos(np.arange(1, N+1)*np.pi/(N+1))
    return eigvalsh_tridiagonal(*chain(N, dl, dl), lapack_driver='sterf')
def half_slab(en, w, et):  # 4 pi alpha of half the slab
    return 0.5*S*a*resp(en, w, et).sum(0)
def Delta_slab(N, w, et):
    return half_slab(levels(N, delta), w, et)-half_slab(levels(N, 0), w, et)
def bloch(chi, k):
    b = np.cos(k*a)-0.5*k*np.sin(k*a)*a*chi
    lam = b+np.sqrt(b*b-1)
    return np.where(abs(lam) < 1, lam, 1/lam)
def r_exact(s, chi, k):  # Maxwell: sheets s[l] then semi-infinite bulk sheets
    rho = bloch(chi, k)
    for sl in s[::-1]:
        rho = 1/(2*np.cos(k*a)-k*np.sin(k*a)*sl-rho)
    return (np.exp(1j*k*a)-rho)/(rho-np.exp(-1j*k*a))
def aniso(x, y):
    return 2*(x-y)/(x+y)
def d2(f, h):
    return (-f[0]+16*f[1]-30*f[2]+16*f[3]-f[4])/(12*h*h)
def cf(z, n=4):
    return f"{z.real:.{n}f}{z.imag:+.{n}f}i"

print(f"a={a} A, d={d} A, E0={E0} eV, t={t} eV, delta={delta} eV, eta={eta} eV")
print(f"hbar c = {hbarc:.2f} eV A, e^2 = {e2:.4f} eV A, S = {S:.4f} eV")
Ecp = E0+t*np.array([-6, -2, 2, 6]); Ncp = [1, 3, 3, 1]
print("bulk M0..M3 (eV):", *[f"{x:.3f}" for x in Ecp])
Es = delta+t*t/delta
assert abs(levels(60, delta)[0]-Es) < 1e-10
print(f"surface chain level {Es:.4f} eV; band bottom, saddle, top (eV): "
      f"{E0+Es-4*t:.4f} {E0+Es:.4f} {E0+Es+4*t:.4f}")

# bulk chi against the Bessel time integral
tau = np.linspace(0, 800, 160001); J3 = j0(2*t*tau)**3
bess = lambda x: 1j*simpson(np.exp(1j*(x+1j*eta-E0)*tau)*J3, x=tau)
wex = np.array([2.3, 4.2])
for w in wex:
    ref = S*(bess(w)+np.conj(bess(-w)))
    assert abs(ref-chi_bulk(w, eta)[0]) < 1e-6*abs(ref)

# slab Delta against the closed form for one surface, summed over k parallel
kk = (np.arange(300)+0.5)*np.pi/300
epar = -2*t*(np.cos(kk)[:, None]+np.cos(kk)[None, :])
def dTrG(z):
    root = np.sqrt(z-2*t)*np.sqrt(z+2*t); g = (z-root)/(2*t*t)
    return delta*g/(1-delta*g)/root
Dex = Delta_slab(120, wex, eta); chiex = chi_bulk(wex, eta)
for w, D in zip(wex, Dex):
    z = w+1j*eta
    ref = -S*a*(dTrG(z-E0-epar)+dTrG(-z-E0-epar)).mean()
    assert abs(ref-D) < 1e-5*abs(ref)
grow = half_slab(levels(160, delta), wex, eta)-half_slab(levels(120, delta), wex, eta)
assert np.all(abs(grow-20*a*chiex) < 1e-5*abs(grow))

# exact Maxwell solution for the semi-infinite crystal
def sheets(N, top, bottom, w, M):
    en, V = eigh_tridiagonal(*chain(N, top, bottom))
    return S*a*(V[:M]**2)@resp(en, w, eta)
ws = np.linspace(1.5, 8.0, 131); chis = chi_bulk(ws, eta)
sx = sheets(400, delta, 0, ws, 150); sy = sheets(400, 0, 0, ws, 150)
Xs = Delta_slab(120, ws, eta)/chis
nb = np.sqrt(chis+1)
assert np.max(abs(abs(r_exact([], chis, ws/hbarc))**2-abs((1-nb)/(1+nb))**2)) < 2e-3
err, errR = {}, {}
for sc in (1, 16, 32, 64):
    k = ws/hbarc/sc
    rx, ry = r_exact(sx, chis, k), r_exact(sy, chis, k)
    f = -2j*k*Xs; F = 4*k*Xs.imag
    err[sc] = np.max(abs(aniso(rx, ry)-f))/np.max(abs(f))
    errR[sc] = np.max(abs(aniso(abs(rx)**2, abs(ry)**2)-F))/np.max(abs(F))
assert err[1] < 0.2 and err[64] < 4e-3 and errR[32] < 0.02
assert 1.9 < err[16]/err[32] < 2.1
print(f"max error dr/r at the grid points in 1.5-8 eV: {err[1]:.4f} (k), {err[16]:.5f} (k/16), {err[32]:.5f} (k/32)")
print(f"max error dR/R at the grid points in 1.5-8 eV: {errR[1]:.4f} (k), {errR[32]:.5f} (k/32)")

kex = wex/hbarc
Rx = abs(r_exact(sheets(400, delta, 0, wex, 150), chiex, kex))**2
Ry = abs(r_exact(sheets(400, 0, 0, wex, 150), chiex, kex))**2
for i, w in enumerate(wex):
    A, B, D, k = (1/chiex[i]).real, -(1/chiex[i]).imag, Dex[i], kex[i]
    print(f"w={w} eV: k={k:.6f} 1/A, eps_b={cf(chiex[i]+1)}, A={A:.5f}, B={B:.5f}")
    print(f"  Delta={cf(D, 3)} A = {cf(D/bohr, 3)} bohr")
    print(f"  4kA*ImDelta={4*k*A*D.imag:.5f}, -4kB*ReDelta={-4*k*B*D.real:.5f}")
    print(f"  dR/R formula={4*k*(D/chiex[i]).imag:.5f}, exact={aniso(Rx[i], Ry[i]):.5f}, "
          f"Rx={Rx[i]:.5f}, Ry={Ry[i]:.5f}")
for N in (6, 12, 24, 48):
    v = 4*kex*(Delta_slab(N, wex, eta)/chiex).imag
    print(f"slab N={N}: dR/R = {v[0]:.5f} (2.3 eV), {v[1]:.5f} (4.2 eV)")

# supercell Bloch wave: L (eps_sc - 1)/2 equals the half-slab quantity
c0 = chiex[1]; k = kex[1]/100; N, Nv = 30, 30
sl = np.concatenate([sheets(N, delta, delta, wex[1], N)[:, 0], np.zeros(Nv)])
T = np.eye(2, dtype=complex)
for s in sl:
    T = np.array([[2*np.cos(k*a)-k*np.sin(k*a)*s, -1], [1, 0]])@T
L = (N+Nv)*a
eps_sc = np.arccos(np.trace(T)/2)**2/(k*L)**2
hs = half_slab(levels(N, delta), wex[1], eta)[0]
assert abs(L*(eps_sc-1)/2-hs) < 1e-4*abs(hs)
print(f"supercell N={N}, L={L:.0f} A, 4.2 eV: eps_sc={cf(eps_sc)}, 4 pi alpha_hs={cf(hs, 2)} A")

# nonlocal surface kernel: the double sum enters
k = kex[1]/50; M = 6; idx = np.arange(M)
K = (3+2j)*np.exp(-0.5*(idx[:, None]+idx[None, :]))
Mx = (np.eye(M, k=1)+np.eye(M, k=-1)-2*np.cos(k*a)*np.eye(M)
      + k*np.sin(k*a)*(a*c0*np.eye(M)+K))
ph = np.exp(1j*k*a)
Mx[0, 0] += ph; Mx[-1, -1] += bloch(c0, k)
rhs = np.zeros(M, complex); rhs[0] = -(1-ph*ph)
rnl = (np.linalg.solve(Mx, rhs)[0]-ph)*ph
got = aniso(rnl, r_exact([], c0, k))
assert abs(got/(-2j*k*K.sum()/c0)-1) < 1e-2
assert abs(got/(-2j*k*np.trace(K)/c0)-1) > 0.3

# a real multiple of chi gives a phase only
k = kex[1]/20; l0 = 0.5*a
got = aniso(r_exact([(a+l0)*c0], c0, k), r_exact([a*c0], c0, k))
assert abs(got.real) < 0.01*2*k*l0 and abs(got.imag/(-2*k*l0)-1) < 0.01

# critical points
l_low, l_up = -a*delta/(t+delta), a*delta/(t-delta)
print(f"ell_low = {l_low:.3f} A, ell_up = {l_up:.3f} A")
enx, eny = levels(6000, delta), levels(6000, 0)
def sing(j, et):
    Am = S*Ncp[j]*1j**j/(4*np.pi*t**1.5); u = -1j*et
    return 0.5*Am*u**-0.5, 0.25*Am*u**-1.5
print(f"S/(4 pi t^1.5) = {S/(4*np.pi*t**1.5):.4f} eV^-1/2")
for j in range(4):
    ell = ((3-j)*l_low+j*l_up)/3; eX = {}
    for et in (0.008, 0.002):
        h = et/10; w5 = Ecp[j]+h*np.arange(-2, 3)
        ch = chi_bulk(w5, et)
        D = half_slab(enx, w5, et)-half_slab(eny, w5, et)
        p1, p2 = sing(j, et)
        inv2 = -p2/ch[2]**2+2*p1**2/ch[2]**3
        Y = D[2]-ell*ch[2]; X2 = d2(D/ch, h)
        eX[et] = abs(Y*inv2/X2-1)
    ratio = d2(D, h)/d2(ch, h)
    assert abs(d2(ch, h)/p2-1) < 0.03 and abs(ratio/ell-1) < 0.03
    print(f"M{j}, eta={et} eV: ell={ell:.3f} A, Delta''/eps''={cf(ratio, 3)} A, "
          f"eps''/sing={cf(d2(ch, h)/p2, 3)}")
    if j < 2:
        naive = abs(D[2]*inv2/X2-1)
        assert eX[0.002] < 0.1 and eX[0.008]/eX[0.002] > 2 and naive > 0.3
        print(f"  chi={cf(ch[2], 3)}, Delta={cf(D[2], 2)} A, Y={cf(Y, 2)} A")
        print(f"  (Delta/chi)''={cf(X2, 0)}, predicted {cf(Y*inv2, 0)} A/eV^2")
        print(f"  error {eX[0.008]:.4f} (eta 0.008), {eX[0.002]:.4f} (0.002), without ell {naive:.3f}")

# transparent adlayer: structure only from the denominator
ax, ay = 3.0, 1.0
k = ws/hbarc
got = aniso(abs(r_exact([ax], chis, k))**2, abs(r_exact([ay], chis, k))**2)
F = 4*k*(ax-ay)*(1/chis).imag
eA = np.max(abs(got-F))/np.max(abs(F))
assert eA < 0.08
print(f"adlayer s_x={ax} A, s_y={ay} A: max error of -4kB*Delta = {eA:.4f}")
gA = aniso(abs(r_exact([ax], c0, kex[1]))**2, abs(r_exact([ay], c0, kex[1]))**2)
print(f"adlayer dR/R at 4.2 eV: formula {4*kex[1]*(ax-ay)*(1/c0).imag:.6f}, exact {gA:.6f}")
et = 0.002; h = et/10; w5 = Ecp[1]+h*np.arange(-2, 3); ch = chi_bulk(w5, et); k = w5/hbarc
X2 = d2(aniso(r_exact([ax], ch, k), r_exact([ay], ch, k))/(-2j*k), h)
p1, p2 = sing(1, et); pred = (ax-ay)*(-p2/ch[2]**2+2*p1**2/ch[2]**3)
assert abs(pred/X2-1) < 0.08
print(f"adlayer M1 curvature, eta={et} eV: Maxwell {cf(X2, 1)}, predicted {cf(pred, 1)} A/eV^2")
et = 0.02; wg = np.linspace(3.9, 4.5, 301); hg = wg[1]-wg[0]; k = wg/hbarc
ch = chi_bulk(wg, et)
def curv(c):
    y = aniso(abs(r_exact([ax], c, k))**2, abs(r_exact([ay], c, k))**2)
    return abs(y[2:]+y[:-2]-2*y[1:-1])/hg**2
live, frozen = curv(ch), curv(np.full_like(ch, ch[150]))
wpk = wg[1:-1][live.argmax()]
assert abs(wpk-Ecp[1]) < 1.5*et and frozen.max() < 0.01*live.max()
print(f"adlayer, eta={et} eV: max |(dR/R)''|={live.max():.4f} 1/eV^2 at {wpk:.3f} eV")
print(f"same with eps_b frozen: {frozen.max():.1e} 1/eV^2")
print("OK")
```

It prints:

```
a=3.0 A, d=1.0 A, E0=5.0 eV, t=0.4 eV, delta=-1.2 eV, eta=0.05 eV
hbar c = 1973.27 eV A, e^2 = 14.3996 eV A, S = 13.4038 eV
bulk M0..M3 (eV): 2.600 4.200 5.800 7.400
surface chain level -1.3333 eV; band bottom, saddle, top (eV): 2.0667 3.6667 5.2667
max error dr/r at the grid points in 1.5-8 eV: 0.0382 (k), 0.00246 (k/16), 0.00123 (k/32)
max error dR/R at the grid points in 1.5-8 eV: 0.0367 (k), 0.00118 (k/32)
w=2.3 eV: k=0.001166 1/A, eps_b=8.9262+0.1784i, A=0.12610, B=0.00284
  Delta=14.935+25.060i A = 28.223+47.357i bohr
  4kA*ImDelta=0.01473, -4kB*ReDelta=-0.00020
  dR/R formula=0.01454, exact=0.01451, Rx=0.25214, Ry=0.24850
w=4.2 eV: k=0.002128 1/A, eps_b=11.2826+13.3177i, A=0.03632, B=0.04704
  Delta=-47.701-4.468i A = -90.141-8.444i bohr
  4kA*ImDelta=-0.00138, -4kB*ReDelta=0.01911
  dR/R formula=0.01772, exact=0.01729, Rx=0.42427, Ry=0.41700
slab N=6: dR/R = 0.01454 (2.3 eV), 0.01806 (4.2 eV)
slab N=12: dR/R = 0.01454 (2.3 eV), 0.01770 (4.2 eV)
slab N=24: dR/R = 0.01454 (2.3 eV), 0.01772 (4.2 eV)
slab N=48: dR/R = 0.01454 (2.3 eV), 0.01772 (4.2 eV)
supercell N=30, L=180 A, 4.2 eV: eps_sc=5.6353+6.5792i, 4 pi alpha_hs=417.18+592.13i A
ell_low = -4.500 A, ell_up = -2.250 A
S/(4 pi t^1.5) = 4.2163 eV^-1/2
M0, eta=0.002 eV: ell=-4.500 A, Delta''/eps''=-4.500-0.013i A, eps''/sing=1.000-0.002i
  chi=10.130+0.135i, Delta=1.67+29.85i A, Y=47.25+30.46i A
  (Delta/chi)''=6169-1324i, predicted 6149-1324i A/eV^2
  error 0.0137 (eta 0.008), 0.0031 (0.002), without ell 0.811
M1, eta=0.002 eV: ell=-3.750 A, Delta''/eps''=-3.751-0.008i A, eps''/sing=1.000-0.001i
  chi=11.846+14.837i, Delta=-54.35-10.00i A, Y=-9.93+45.64i A
  (Delta/chi)''=3056+3071i, predicted 3054+3041i A/eV^2
  error 0.0305 (eta 0.008), 0.0069 (0.002), without ell 1.516
M2, eta=0.002 eV: ell=-3.000 A, Delta''/eps''=-3.000-0.005i A, eps''/sing=1.000+0.001i
M3, eta=0.002 eV: ell=-2.250 A, Delta''/eps''=-2.250-0.001i A, eps''/sing=1.000+0.002i
adlayer s_x=3.0 A, s_y=1.0 A: max error of -4kB*Delta = 0.0216
adlayer dR/R at 4.2 eV: formula -0.000801, exact -0.000825
adlayer M1 curvature, eta=0.002 eV: Maxwell 98.6-157.9i, predicted 99.5-155.4i A/eV^2
adlayer, eta=0.02 eV: max |(dR/R)''|=0.0465 1/eV^2 at 4.196 eV
same with eps_b frozen: 2.6e-06 1/eV^2
OK
```
